# What doping does depletion capacitance give in incompletely ionized p-type SiC?

## Question

I have a Schottky diode on aluminium-doped 4H-SiC and want the doping from the slope of $1/C^2$ against reverse bias. Aluminium is a deep acceptor. With $10^{17}$ acceptors and $10^{16}$ compensating donors per cm³, I estimate that only about a fifth of the acceptors are ionized at room temperature, and that the hole density is near $10^{16}\ \mathrm{cm^{-3}}$.

Depletion capacitance measures ionized charge. Should the slope then give the ionized fraction of the doping, or the hole density? And must I divide the result by the ionized fraction to recover the real doping?

## Answer

Your estimate holds for neutral material, but the charge that sets the capacitance sits in the depletion region. The ionized fraction has to be recalculated there, because band bending changes it.

**Conventions and assumptions.** The algebra is in atomic units: the elementary charge, $\hbar$, the electron mass and $4\pi\varepsilon_0$ are all 1, and $\varepsilon$ is the relative permittivity. The layer is uniform, with $N_A$ acceptors and $N_D<N_A$ donors per volume. The donors stay ionized, the holes are nondegenerate, and there is no inversion layer. "Quasi-static" means here that the acceptors reach equilibrium with the holes during both the bias sweep and the small measuring signal. I return to that condition below.

### Neutral material

Let $E_F$ and $E_A$ be the Fermi level and the acceptor level, both measured upward from the valence edge in the neutral bulk. The hole density there is $p_0=N_v e^{-E_F/kT}$, and the ionized fraction of the acceptors is

$$f_0=\frac{1}{1+g\,e^{(E_A-E_F)/kT}}=\frac{1}{1+r},\qquad r=\frac{p_0}{p_1},\qquad p_1=\frac{N_v}{g}e^{-E_A/kT},$$

where $g$ is the acceptor degeneracy factor. Neutrality requires $N_Af_0=N_D+p_0$. Inserting $f_0=p_1/(p_1+p_0)$ and multiplying out gives

$$N_Ap_1=(N_D+p_0)(p_1+p_0)\;\Rightarrow\; p_0^2+(N_D+p_1)p_0-(N_A-N_D)p_1=0 .$$

I take rough typical values: $E_A=0.20$ eV, $g=4$, $\varepsilon=10$ and a hole density-of-states mass of 1. At 300 K, $kT=0.02585$ eV, $N_v=2.51\times10^{19}$ and $p_1=2.74\times10^{15}\ \mathrm{cm^{-3}}$. In units of $10^{16}\ \mathrm{cm^{-3}}$ the positive root is

$$p_0=\tfrac12\left[-1.274+\sqrt{1.274^2+4(9)(0.2739)}\right]=1.057 .$$

So $f_0=(1+1.057)/10=0.206$, and your estimate is right for these inputs. It is sensitive to them: a density-of-states mass of 2.6 at the same $E_A$ gives $f_0=0.33$ and $p_0=2.3\times10^{16}\ \mathrm{cm^{-3}}$.

### What band bending does

Let $\psi(x)$ be the electrostatic potential relative to the neutral bulk, with $x$ running from the contact into the semiconductor. In depletion $\psi>0$. Electron energies fall by $\psi$, so the valence edge and the acceptor level sink together. The hole Fermi level stays flat through the region where holes matter, so its height above the local valence edge grows from $E_F$ to $E_F+\psi$. Replacing $E_F$ by $E_F+\psi$ in both occupation laws gives

$$p=p_0e^{-\psi/kT},\qquad f=\frac{1}{1+r\,e^{-\psi/kT}} .$$

As the acceptor level sinks relative to the Fermi level, it fills with electrons, which is to say that the acceptors ionize. In terms of rates, the holes that would be recaptured have been swept away. Setting $f=0.99$ requires $r e^{-\psi/kT}=1/99$, hence

$$\psi_{99}=kT\ln(99r)=0.02585\,\ln(99\times3.860)=0.154\ \text{V}.$$

For a barrier of $\Phi=1.5$ eV (also a rough value), the built-in bending is $V_{bi}=\Phi-E_F=1.30$ V. Even at zero applied bias, most of the depletion region is therefore fully ionized.

### From the charge to the slope

The net negative charge density is $n(\psi)=N_Af-N_D-p$, so Poisson's equation reads

$$\psi''=\frac{4\pi}{\varepsilon}\,n(\psi).$$

Multiply by $\psi'=d\psi/dx$. (Inside the integrals over $d\psi'$ below, the same symbol is only the integration variable.) The left side becomes $(\psi'^2/2)'$ and the right side becomes the $x$-derivative of $(4\pi/\varepsilon)\int_0^\psi n\,d\psi'$. Integrating from the bulk, where $\psi=\psi'=0$, to the contact, where $\psi=\psi_s$ and the field is $F=-\psi'(0)$, gives

$$F^2=\frac{8\pi}{\varepsilon}G(\psi_s),\qquad G(\psi)=\int_0^{\psi}n\,d\psi' .$$

For the acceptor part of $G$, multiply numerator and denominator of $f$ by $e^{\psi/kT}$:

$$\int_0^\psi\frac{e^{\psi'/kT}}{e^{\psi'/kT}+r}d\psi'=kT\ln\frac{e^{\psi/kT}+r}{1+r}=\psi-kT\ln\frac{1+r}{1+re^{-\psi/kT}} .$$

The donors contribute $-N_D\psi$ and the holes $-kTp_0(1-e^{-\psi/kT})$. With $N\equiv N_A-N_D$,

$$G=N\psi-kTN_A\ln\frac{1+r}{1+re^{-\psi/kT}}-kTp_0\left(1-e^{-\psi/kT}\right).$$

The magnitude of the charge per area is $Q=\int n\,dx=(\varepsilon/4\pi)\int\psi''dx=\varepsilon F/4\pi$. Differentiating $F^2=8\pi G/\varepsilon$ gives $dF/d\psi_s=4\pi G'/(\varepsilon F)$, and therefore

$$C=\frac{dQ}{d\psi_s}=\frac{G'}{F},\qquad \frac1{C^2}=\frac{F^2}{G'^2}=\frac{8\pi G}{\varepsilon G'^2}.$$

Now let $\psi_s$ be many times $kT$. The exponentials vanish, $G'=n(\psi_s)\to N$, and $\ln(1+r)=\ln(1/f_0)$, so that

$$\boxed{\frac1{C^2}=\frac{8\pi}{\varepsilon N}(\psi_s-V_0),\qquad V_0=\frac{kT}{N}\left[N_A\ln\frac1{f_0}+p_0\right]}$$

Since $\psi_s=V_{bi}+V_R$ with $V_R$ the reverse bias, the slope against $V_R$ is $8\pi/(\varepsilon N)$. It contains neither $f_0$ nor $p_0$. **The slope gives the net acceptor density $N_A-N_D$, with no correction for incomplete ionization.** It does not give $N_A$ by itself, because the ionized donors cancel part of the acceptor charge.

The form of the ionization law hardly matters. For any occupation that depends on $\psi$ and rises to 1 fast enough, $G$ tends to $N\psi$ minus a constant. Excited acceptor states or a spread of levels would change that constant, and so the intercept, but not the limiting slope.

### Where the missing charge comes from

A unit volume of neutral material contains $p_0$ free holes and $N_A(1-f_0)$ holes bound to neutral acceptors. By neutrality, $N_Af_0=N_D+p_0$, so their sum is

$$p_0+N_A(1-f_0)=p_0+N_A-N_D-p_0=N_A-N_D .$$

When the depletion edge advances, it removes both kinds. In the example the bound holes supply $1-p_0/N=1-0.1175=88\%$ of the removed charge. Counting free and bound holes in numerical solutions of Poisson's equation at 10 V and 20 V gives the same share.

### Reading the numbers

Solving Poisson's equation on a grid with these occupations, and taking $C$ from the charge response, gives:

| $V_R$ (V) | $C$ (nF/cm²) | $1/C^2$ (cm⁴/F²) |
|---|---|---|
| 0 | 71.45 | $1.959\times10^{14}$ |
| 10 | 23.82 | $1.762\times10^{15}$ |
| 20 | 17.33 | $3.329\times10^{15}$ |

The slope is $(33.29-1.96)\times10^{14}/20=1.567\times10^{14}\ \mathrm{cm^4/(F^2V)}$. In SI form, $8\pi/\varepsilon$ becomes $2/(e\varepsilon_0\varepsilon)$, so

$$N=\frac{2}{e\,\varepsilon_0\varepsilon\times\text{slope}}=9.0\times10^{16}\ \mathrm{cm^{-3}}=9.0\times10^{-8}\ \text{Å}^{-3}.$$

This is $N_A-N_D$, although the neutral hole density is 8.5 times smaller. Dividing by $f_0=0.206$ would turn a correct result into $4.4\times10^{17}\ \mathrm{cm^{-3}}$, nearly five times too large.

The same extraction with one group of inputs changed, and the rest held fixed, separates the two densities:

| Change | $p_0$ (cm⁻³) | Density from slope (cm⁻³) |
|---|---|---|
| $T=450$ K | $4.8\times10^{16}$ | $9.0\times10^{16}$ |
| $N_D=5\times10^{16}\ \mathrm{cm^{-3}}$ | $2.5\times10^{15}$ | $5.0\times10^{16}$ |
| $E_A=0.25$ eV, mass 2 | $5.9\times10^{15}$ | $9.0\times10^{16}$ |

Heating multiplies the hole density by 4.5 and leaves the slope alone. Added compensation changes the slope, because it changes the net fixed charge.

### Where incomplete ionization does appear

It appears in the intercept. Here

$$V_0=0.02585\left[\frac{10}{9}\ln\frac1{0.2057}+0.1175\right]=0.0485\ \text{V}.$$

With full ionization, $f_0=1$ and $p_0=N$, and $V_0$ reduces to the familiar $kT$. The line reaches zero at $V_R=-(V_{bi}-V_0)=-1.251$ V. To obtain the barrier from this intercept, add $V_0$ and the bulk Fermi energy $kT\ln(N_v/p_0)$. If you assume full ionization, you add $kT$ and $kT\ln(N_v/N)$ instead, and the barrier comes out too low by

$$\Delta\Phi=kT\ln\frac{N}{p_0}+V_0-kT=0.0554+0.0485-0.0259=0.078\ \text{eV},$$

about 5% of the 1.5 eV barrier.

The slope also misleads close to flat band, where the surface acceptors are still ionizing. Differentiating $8\pi G/(\varepsilon G'^2)$ gives

$$\frac{d}{d\psi_s}\frac1{C^2}=\frac{8\pi}{\varepsilon}\,\frac{G'^2-2GG''}{G'^3},\qquad N_{\rm loc}=\frac{G'^3}{G'^2-2GG''} .$$

At bendings of 0.1, 0.2 and 0.3 V this local density is $1.36$, $0.92$ and $0.90\times10^{17}\ \mathrm{cm^{-3}}$. At these bendings it lies above the net density, not below it. Still closer to flat band the slope can even change sign, and the formula then gives no meaningful density. Writing $N_{\rm loc}=G'/(1-2GG''/G'^2)$ shows two opposing effects. While ionization is still growing at the surface, $G'$ is below $N$, but $G''>0$ reduces the denominator. At 0.1 V the first lowers the result by about 9%, while the second cuts the denominator by about 39% and so wins. Under reverse bias your diode is well beyond this range.

### When the acceptors cannot follow

**Frozen during the whole sweep.** Suppose the layer starts at flat band and the bias rises so fast that every acceptor keeps its neutral-bulk occupation. Then $N_Af_0-N_D=p_0$ everywhere, and

$$n=p_0\left(1-e^{-\psi/kT}\right),\qquad G\to p_0(\psi-kT).$$

The slope now gives $p_0=1.06\times10^{16}\ \mathrm{cm^{-3}}$. Of your two candidates, the hole density is the right one for this experiment, which is not a quasi-static one. The ionized acceptor density $N_Af_0$ is larger, because the donors cancel part of it.

**Frozen only in the small signal.** Suppose the acceptors follow the slow sweep but not the measuring frequency. The signal potential $\phi$ is then screened by free holes alone:

$$\phi''=\frac{4\pi}{\varepsilon}\frac{p}{kT}\phi .$$

At large bias, raising $\psi_s$ moves the whole edge profile deeper without changing its shape, since Poisson's equation does not contain $x$ explicitly. On the contact side of the edge $p$ is negligible and $\phi$ is a straight line. It extrapolates to zero at a point fixed relative to the edge, and the distance of that point from the contact is the effective width $\varepsilon/(4\pi C)$. The same holds for the quasi-static signal, with a different fixed point. The two widths thus differ by a constant $\delta$, which is 42 nm here at 300 K and grows as $p_0$ falls, to about 160 nm at 212 K. It is positive because weaker screening lets the signal penetrate further.

With $W=\varepsilon/(4\pi C)$ for the quasi-static case, the boxed result gives $W^2=\varepsilon(\psi_s-V_0)/(2\pi N)$, so $2W\,dW/d\psi_s=\varepsilon/(2\pi N)$. Hence

$$\frac{d}{d\psi_s}\frac1{C_{\rm hf}^2}=\frac{16\pi^2}{\varepsilon^2}\,2(W+\delta)\frac{dW}{d\psi_s}=\frac{8\pi}{\varepsilon N}\,\frac{W+\delta}{W},\qquad N_{\rm hf}=N\frac{W}{W+\delta}.$$

At 5 V, $W=277$ nm and $N_{\rm hf}=7.8\times10^{16}\ \mathrm{cm^{-3}}$, 13% below the net density at 300 K; at 212 K the same limit would give $5.7\times10^{16}\ \mathrm{cm^{-3}}$. The error shrinks as $W$ grows, and the result stays far from the hole density.

**Which case applies?** In equilibrium, capture balances emission: $\sigma v p f=e_p(1-f)$, where $\sigma$ is the capture cross section, $v$ the thermal velocity and $e_p$ the emission rate. Since $f/(1-f)=p_1/p$, this gives $e_p=\sigma v p_1$. With a rough $\sigma=10^{-14}\ \mathrm{cm^2}$, $e_p=3\times10^8\ \mathrm{s^{-1}}$ at 300 K, about 50 times the angular frequency of a 1 MHz signal. The two become equal near 212 K. Acceptors at the depletion edge respond faster than $e_p$ alone suggests, because capture of the remaining holes also restores equilibrium. The departure from the quasi-static result therefore sets in gradually, mostly below that temperature. Linearizing the rate equation gives a bound-hole screening term $N_A\sigma v p f/[kT(e_p+\sigma v p+i\omega)]$ beside the free-hole term $p/kT$, so the second frozen case needs $\omega\gg\sigma v N_Af$. That rate is about $2\times10^9\ \mathrm{s^{-1}}$ at 300 K, depends only weakly on temperature, and lies far above 1 MHz. With this term, the density read at 5 V and 1 MHz is $8.9$, $8.7$ and $7.6\times10^{16}\ \mathrm{cm^{-3}}$ at 212, 190 and 160 K, well above the frozen values. Cooling also raises the series resistance: for the neutral layer considered below, at fixed mobility, $\omega RC$ is about 0.1 at 212 K, 0.4 at 190 K and 2 at 170 K, where it spoils the slope. The 212 K estimate inherits the uncertainty in $\sigma$ and $E_A$ (a factor of ten in $\sigma$ moves it to 179 K or 256 K), and it neglects field lowering of the emission barrier, which would speed emission.

### How this compares with a real diode

The parameters are rough values for a moderately doped aluminium epilayer, not a fit to a particular device. The permittivity to use is the one along the field. Rough values are 9.8 across and 10.3 along the $c$ axis, and taking the wrong one shifts the extracted density by 5%, since $N\propto1/\varepsilon$. The contact area matters too. Because $N\propto(C_{\rm total}/\text{area})^2$, a 1% area error gives a 2% density error. Real layers are also not perfectly uniform; a curved $1/C^2$ plot is a warning that a single slope does not describe the layer.

Other neglected effects are small for these numbers. The peak field at 20 V is 0.83 MV/cm, a third of a rough 2.5 MV/cm breakdown field. The exponent $4\sqrt{2}\,\Phi^{3/2}/(3F)$ for tunnelling through the barrier at that field, taking a tunnelling mass of 1, is about 150. Degeneracy is negligible, with $p_0/N_v=4\times10^{-4}$.

Incomplete ionization does raise the series resistance. For a neutral layer 10,000 nm thick with a rough mobility of 50 cm²/Vs, the resistance is $R=0.012\ \Omega\,\mathrm{cm^2}$, and $\omega RC=0.005$ at 1 MHz and zero bias. The capacitance read from the out-of-phase current is $C/[1+(\omega RC)^2]$, so the error is a few parts in $10^5$. The resistance of the substrate and contacts is not included and could be larger; a reading that changes with frequency at room temperature is a reason to check it, and also to ask whether the acceptors still follow the signal.

For your diode, at room temperature, with a slow sweep and a signal whose angular frequency is well below $e_p$, use the slope as it stands and call the result $N_A-N_D$, provided other charged defects are negligible. To find $N_A$ you need a separate measure of the compensation. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
NA, ND: 1.00e+17, 1.00e+16 cm^-3
EA: 0.20 eV; degeneracy 4; eps 10.0
kT at 300 K: 0.02585 eV
Nv (mass 1): 2.509e+19 cm^-3
p1: 2.739e+15 cm^-3; r = p0/p1: 3.860
neutral hole density p0: 1.057e+16 cm^-3
neutral ionized fraction f0: 0.2057
p0/(NA-ND): 0.1175
bending for 99% ionization: 0.1537 V
barrier: 1.50 eV; Vbi: 1.2991 V
C at 0 V reverse: 71.445 nF/cm^2
C at 10 V reverse: 23.820 nF/cm^2
C at 20 V reverse: 17.332 nF/cm^2
slope of 1/C^2: 1.5665e+14 cm^4/(F^2 V)
density from slope: 9.0000e+16 cm^-3
same density: 9.0000e-08 angstrom^-3
true NA-ND: 9.0000e+16 cm^-3
V0 from fit, formula: 0.0485, 0.0485 V
barrier error if full ionization assumed: 0.0780 eV
bound-hole share of removed charge: 0.8825
depletion width eps/(4 pi C) at 20 V: 510.9 nm
99% ionized to 10% of rise: 61.2 nm
local slope density, bending 0.1 V: 1.359e+17 cm^-3
local slope density, bending 0.2 V: 9.190e+16 cm^-3
local slope density, bending 0.3 V: 9.007e+16 cm^-3
450 K: p0 4.801e+16, slope 9.000e+16 cm^-3
ND = 5e16 cm^-3: p0 2.480e+15, slope 5.000e+16 cm^-3
EA = 0.25 eV, mass 2: p0 5.917e+15, slope 9.000e+16 cm^-3
frozen in sweep, slope density: 1.057e+16 cm^-3
frozen in signal, extra width: 42.20 nm
frozen in signal, density at 5 V: 7.810e+16 cm^-3
peak field at 20 V: 0.832 MV/cm
rough breakdown field: 2.5 MV/cm
peak/breakdown field: 0.33
tunnelling exponent at peak field: 151
degeneracy measure p0/Nv: 4.2e-04
rough eps across, along c axis: 9.8, 10.3
density spread from eps: 5.1 %
rough capture cross section: 1e-14 cm^2
acceptor emission rate, 300 K: 3.20e+08 1/s
angular frequency at 1 MHz: 6.28e+06 1/s
emission equals it at: 212 K
field at 99% ionization: 0.0586 MV/cm
emission barrier lowering there: 0.058 eV
rough mobility 50 cm^2/Vs, layer 10000 nm
series resistance: 1.18e-02 ohm cm^2
omega R C at 1 MHz, 0 V: 5.3e-03
rough gap 3.26 eV, donor depth 0.10 eV
donor filling at contact: 3e-28
```
